# AlGaN thickness at which surface donors start a GaN electron gas: verification in Python

```python
# Result under test: surface donors start to fill a GaN electron gas at
#   t_c = eps * (E_D - dE_C) / (e^2 * sigma)       (zero temperature)
# E_D: donor depth below the AlGaN conduction edge at the free surface
# dE_C: conduction-band offset; sigma: net interface polarisation charge / e
# eps: permittivity; n: transferred electrons per area; t: barrier thickness.
# Internal units: eV, nm, electrons/nm^2. Electron energy is positive upward.
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros

donor_depth, offset, eps_r = 1.65, 0.45, 9.5
sigma = 1.6e13 * 1e-14
mass_ratio, gap_gan, gap_algan = 0.20, 3.4, 4.1
buffer_charge = 3e11 * 1e-14
donor_density = 5e13 * 1e-14
temperature, attempt_rate = 300.0, 1e13
coulomb = const.e / (const.epsilon_0 * eps_r) * 1e9       # eV nm
kinetic = const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e18
kT = const.k * temperature / const.e

# Closed formula
field = coulomb * sigma                                  # eV/nm
t_c = (donor_depth - offset) / field


# Onset again, from the summed potentials of two opposite charged planes
# (equal and opposite charges already imply a field-free GaN)
def plane_energy(z, t, charge):
    return 0.5 * coulomb * (-charge * abs(z + t) + charge * abs(z))


def onset_from_planes(depth, charge):
    def level_difference(t):
        rise = plane_energy(-t, t, charge) - plane_energy(0.0, t, charge)
        return offset + rise - depth
    return brentq(level_difference, 0.01, 100.0)


t_planes = onset_from_planes(donor_depth, sigma)
assert abs(t_planes / t_c - 1) < 1e-9
assert abs(plane_energy(5, t_c, sigma) - plane_energy(50, t_c, sigma)) < 1e-10
t_deeper = onset_from_planes(donor_depth + 0.1, sigma)
t_more_charge = onset_from_planes(donor_depth, 1.1 * sigma)
t_valence = onset_from_planes(gap_algan, sigma)
assert abs(t_valence - (gap_algan - offset) / field) < 1e-8
assert t_valence > t_c


# Density law from minimisation of transfer cost plus electrostatic energy
def electrostatic_energy(n, t):
    charges, places = np.array([-sigma + n, sigma - n]), np.array([-t, 0.0])
    distances = abs(places[:, None] - places[None, :])
    return -0.25 * coulomb * charges @ distances @ charges


density_table = []
for t in (3.0, 5.0, 10.0, 20.0):
    found = minimize_scalar(
        lambda n: n * (donor_depth - offset) + electrostatic_energy(n, t),
        bounds=(0.0, sigma), method="bounded", options={"xatol": 1e-10})
    predicted = max(0.0, sigma * (1 - t_c / t))
    assert abs(found.x - predicted) < 2e-6
    density_table.append((t, predicted))

# Self-consistent one-subband Hartree well, hard wall at the interface
step = 0.1
grid = step * np.arange(1, 2001)
full_grid = np.r_[0.0, grid]


def levels(potential):
    return eigh_tridiagonal(2 * kinetic / step**2 + potential,
                           np.full(len(grid) - 1, -kinetic / step**2),
                           select="i", select_range=(0, 1))


def hartree(n):
    potential = coulomb * n * grid
    for _ in range(180):
        energies, states = levels(potential)
        probability = np.r_[0.0, states[:, 0]**2 / step]
        enclosed = cumulative_trapezoid(probability, full_grid, initial=0)
        new = cumulative_trapezoid(coulomb * n * (1 - enclosed),
                                   full_grid, initial=0)[1:]
        change = np.max(abs(new - potential))
        potential = 0.6 * potential + 0.4 * new
        if change < 1e-9:
            break
    assert change < 1e-7
    fermi = energies[0] + 2 * np.pi * kinetic * n
    assert fermi < min(energies[1], potential[-1])        # one subband filled
    thickness = (donor_depth - offset + fermi) / (coulomb * (sigma - n))
    return energies[0], fermi, thickness


hartree_densities = np.array([1e10, 1e11, 3e11]) * 1e-14
hartree_table = [hartree(n) for n in hartree_densities]
ratio = hartree_table[1][0] / hartree_table[0][0]
assert abs(ratio / 10**(2 / 3) - 1) < 0.01
excess = np.array([row[2] - t_c for row in hartree_table])
assert np.all(np.diff(excess) > 0) and 0 < excess[0] < 0.01 * t_c

# Negative buffer charge: uniform field close to the interface
buffer_field = coulomb * buffer_charge
airy_level = -ai_zeros(1)[0][0] * (kinetic * buffer_field**2)**(1 / 3)
assert abs(levels(buffer_field * grid)[0][0] / airy_level - 1) < 0.005
t_buffer = ((donor_depth - offset + airy_level)
            / (coulomb * (sigma - buffer_charge)))
assert t_buffer > t_c

# Classical electron gas at finite temperature, for a small stated density
n_small = 1e11 * 1e-14
K = coulomb / kT
contact_density = K * n_small**2 / 2
gas_length = 2 / (K * n_small)
profile = solve_ivp(
    lambda z, y: [y[1], -K * contact_density * np.exp(-y[0])],
    (0, 200 * gas_length), [0.0, K * n_small], rtol=1e-10, atol=1e-13)
remaining_field = profile.y[1, -1] / (K * n_small)
assert abs(remaining_field - 1 / 201) < 1e-4
band_density = 2 * (kT / (4 * np.pi * kinetic))**1.5
assert contact_density < 0.1 * band_density              # nondegenerate
mu = kT * np.log(contact_density / band_density)
donor_level = mu - kT * np.log((donor_density - n_small) / (2 * n_small))
t_thermal = ((donor_depth - offset + donor_level)
             / (coulomb * (sigma - n_small)))


def free_energy(n):
    gas = kT * n * (np.log(K * n**2 / (2 * band_density)) - 2)
    neutral = donor_density - n
    entropy = (donor_density * np.log(donor_density) - n * np.log(n)
               - neutral * np.log(neutral) + neutral * np.log(2))
    return (n * (donor_depth - offset) + electrostatic_energy(n, t_thermal)
            + gas - kT * entropy)


thermal_minimum = minimize_scalar(free_energy, bounds=(1e-6, 0.05),
                                  method="bounded", options={"xatol": 1e-10})
assert abs(thermal_minimum.x / n_small - 1) < 1e-3

# WKB tunnelling from the donor level to GaN at the onset, parabolic band
# (a two-band dispersion shortens the transfer time about fifteenfold)
action = (4 / 3) * (donor_depth**1.5 - offset**1.5) / (field * kinetic**0.5)
action_quad = 2 * quad(
    lambda z: np.sqrt((offset + field * z) / kinetic), 0, t_c)[0]
assert abs(action / action_quad - 1) < 1e-8
transfer_time = 1 / (attempt_rate * np.exp(-action))
voltage_drop = field * t_c
assert voltage_drop < gap_gan

print(f"Donor depth: {donor_depth:.2f} eV")
print(f"Conduction-band offset: {offset:.2f} eV")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Polarisation charge: {sigma*1e14:.2e} e/cm^2")
print(f"Barrier field before transfer: {field*10:.3f} MV/cm")
print(f"Energy to be supplied by field: {donor_depth-offset:.2f} eV")
print(f"Onset thickness, formula: {t_c:.3f} nm = {10*t_c:.1f} angstrom")
print(f"Onset thickness, charged planes: {t_planes:.3f} nm")
for t, n in density_table:
    print(f"Simple-law density at {t:.0f} nm: {n*1e14:.2e} cm^-2")
print(f"Onset, donor depth raised 0.10 eV: {t_deeper:.3f} nm")
print(f"Onset, polarisation charge raised 10%: {t_more_charge:.3f} nm")
print(f"Rough effective mass: {mass_ratio:.2f} electron masses")
for n, row in zip(hartree_densities, hartree_table):
    print(f"Hartree, n={n*1e14:.0e} cm^-2: ground energy "
          f"{row[0]*1000:.2f} meV, Fermi energy {row[1]*1000:.2f} meV, "
          f"thickness {row[2]:.3f} nm")
print(f"Hartree energy ratio for tenfold density: {ratio:.3f}")
print(f"Two-thirds-power ratio: {10**(2/3):.3f}")
print(f"Chosen negative buffer charge: {buffer_charge*1e14:.1e} e/cm^2")
print(f"Buffer field in GaN: {buffer_field*10:.4f} MV/cm")
print(f"Empty-well ground energy: {airy_level*1000:.1f} meV")
print(f"Onset with buffer charge: {t_buffer:.3f} nm")
print(f"Temperature: {temperature:.0f} K; thermal energy: {kT*1000:.2f} meV")
print(f"Chosen donor density: {donor_density*1e14:.1e} cm^-2")
print(f"Stated small electron density: {n_small*1e14:.1e} cm^-2")
print(f"Electron density at interface: {contact_density*1e21:.2e} cm^-3")
print(f"Effective band density: {band_density*1e21:.2e} cm^-3")
print(f"Length holding half the thermal gas: {gas_length:.1f} nm")
print(f"Fermi level from GaN edge at 300 K: {mu*1000:.1f} meV")
print(f"Donor level from GaN edge at 300 K: {donor_level*1000:.1f} meV")
print(f"Thickness for small density at 300 K: {t_thermal:.3f} nm")
print(f"Thermal thickness minus zero-T onset: {t_thermal-t_c:.3f} nm")
print(f"Rough AlGaN gap: {gap_algan:.1f} eV")
print(f"Onset from valence band without donors, hole confinement neglected: {t_valence:.2f} nm")
print(f"Chosen tunnelling attempt rate: {attempt_rate:.0e} s^-1")
print(f"WKB exponent: {action:.2f}")
print(f"Estimated transfer time: {transfer_time:.1e} s")
print(f"Barrier voltage drop at onset: {voltage_drop:.2f} V")
print(f"Rough GaN gap: {gap_gan:.1f} eV")
print("every check passed")
```

It prints:

```
Donor depth: 1.65 eV
Conduction-band offset: 0.45 eV
Relative permittivity: 9.5
Polarisation charge: 1.60e+13 e/cm^2
Barrier field before transfer: 3.048 MV/cm
Energy to be supplied by field: 1.20 eV
Onset thickness, formula: 3.938 nm = 39.4 angstrom
Onset thickness, charged planes: 3.938 nm
Simple-law density at 3 nm: 0.00e+00 cm^-2
Simple-law density at 5 nm: 3.40e+12 cm^-2
Simple-law density at 10 nm: 9.70e+12 cm^-2
Simple-law density at 20 nm: 1.28e+13 cm^-2
Onset, donor depth raised 0.10 eV: 4.266 nm
Onset, polarisation charge raised 10%: 3.580 nm
Rough effective mass: 0.20 electron masses
Hartree, n=1e+10 cm^-2: ground energy 3.80 meV, Fermi energy 3.92 meV, thickness 3.953 nm
Hartree, n=1e+11 cm^-2: ground energy 17.64 meV, Fermi energy 18.84 meV, thickness 4.024 nm
Hartree, n=3e+11 cm^-2: ground energy 36.69 meV, Fermi energy 40.28 meV, thickness 4.147 nm
Hartree energy ratio for tenfold density: 4.641
Two-thirds-power ratio: 4.642
Chosen negative buffer charge: 3.0e+11 e/cm^2
Buffer field in GaN: 0.0571 MV/cm
Empty-well ground energy: 43.0 meV
Onset with buffer charge: 4.157 nm
Temperature: 300 K; thermal energy: 25.85 meV
Chosen donor density: 5.0e+13 cm^-2
Stated small electron density: 1.0e+11 cm^-2
Electron density at interface: 3.68e+16 cm^-3
Effective band density: 2.24e+18 cm^-3
Length holding half the thermal gas: 27.1 nm
Fermi level from GaN edge at 300 K: -106.2 meV
Donor level from GaN edge at 300 K: -248.9 meV
Thickness for small density at 300 K: 3.140 nm
Thermal thickness minus zero-T onset: -0.797 nm
Rough AlGaN gap: 4.1 eV
Onset from valence band without donors, hole confinement neglected: 11.98 nm
Chosen tunnelling attempt rate: 1e+13 s^-1
WKB exponent: 18.22
Estimated transfer time: 8.2e-06 s
Barrier voltage drop at onset: 1.20 V
Rough GaN gap: 3.4 eV
every check passed
```
